# Why central differences miss the rising bottom of a V-groove: test program

```python
"""Conformal film growth in a symmetric V-groove, h = s|x|.
Result under test: the entropy solution lifts the apex by sqrt(1+s^2)*R,
while central differences with a node on the apex lift it only by R, on
every grid, as long as the numerical data stay exactly mirror-symmetric.
R = film thickness (nm), s = wall slope, dx = grid spacing (nm),
h = surface height (nm).  Growth: dh/dR = sqrt(1+h_x^2); etching: minus that.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

# (111) walls under a (100) surface: slope = tan of the angle between normals
cos_wall = np.dot([1, 1, 1], [0, 0, 1]) / np.sqrt(3.0)
s = np.tan(np.arccos(cos_wall))
stretch = np.sqrt(1 + s**2)
growth_per_cycle = 0.1      # nm, rough typical value
cycles = 200
R_end = growth_per_cycle * cycles
half_opening = 100.0        # nm
depth = s * half_opening
tip_radius = 2.0            # nm, rough


def sharp(x):
    return s * np.abs(x)


def finite_groove(x):
    return np.minimum(s * np.abs(x), depth)


def rounded(x):
    inside = np.abs(x) < tip_radius * s / stretch
    arc = tip_radius * stretch - np.sqrt(np.maximum(tip_radius**2 - x**2, 0))
    return np.where(inside, arc, s * np.abs(x))


def envelope(surface, x, R, sign=1):
    """Entropy solution at x: envelope of discs of radius R on the surface."""
    angle = np.linspace(-np.pi / 2, np.pi / 2, 40001)
    values = surface(x + R * np.sin(angle)) + sign * R * np.cos(angle)
    return values.max() if sign > 0 else values.min()


def central(left, right):
    return (left + right) / 2


def godunov_growth(left, right):
    return np.maximum(np.maximum(right, -left), 0)


def godunov_etch(left, right):
    return np.maximum(np.maximum(left, -right), 0)


def sum_form(left, right):
    return np.hypot(np.maximum(right, 0), np.minimum(left, 0))


def make_grid(dx, between=False):
    n = int(round(120 / dx)) + 1 + int(between)
    return dx * (np.arange(n) - (n - 1) / 2)


def speed(h, dx, rule, sign):
    d = np.diff(h) / dx
    rate = np.full(len(h), stretch)   # end nodes move as plane walls
    rate[1:-1] = np.hypot(1.0, rule(d[:-1], d[1:]))
    return sign * rate


def evolve(surface, dx, R, rule, sign=1, between=False):
    """Runge-Kutta march; returns x, h and the history of the apex node."""
    x = make_grid(dx, between)
    h = surface(x)
    mid = len(x) // 2
    steps = int(round(R / (0.2 * dx)))
    k = R / steps
    history = [(0.0, h[mid])]
    for i in range(steps):
        a = speed(h, dx, rule, sign)
        b = speed(h + k / 2 * a, dx, rule, sign)
        c = speed(h + k / 2 * b, dx, rule, sign)
        d = speed(h + k * c, dx, rule, sign)
        h = h + k / 6 * (a + 2 * b + 2 * c + d)
        history.append(((i + 1) * k, h[mid]))
    return x, h, np.array(history)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("wall slope s", s, "", ".5f")
show("wall angle", np.degrees(np.arctan(s)), "deg", ".2f")
show("sqrt(1+s^2)", stretch, "", ".5f")
show("growth per cycle", growth_per_cycle, "nm")
show("cycles", cycles)
show("film thickness R", R_end, "nm", ".2f")
show("groove opening", 2 * half_opening, "nm")
show("groove depth", depth, "nm", ".2f")

# Entropy solution from its definition, against the sharp-corner formula
for xt in (0.0, 3.0, 11.0):
    assert abs(envelope(sharp, xt, R_end)
               - s * abs(xt) - stretch * R_end) < 1e-5
exact_apex = envelope(sharp, 0.0, R_end)
R_limit = half_opening * stretch / s
for factor, valid in ((0.98, True), (1.06, False)):
    R = factor * R_limit
    gap = stretch * R - envelope(finite_groove, 0.0, R)
    assert (abs(gap) < 1e-4) if valid else (gap > 0.1)
show("apex rise, entropy solution", exact_apex, "nm", ".3f")
show("distance of the wall points that set it", R_end * s / stretch,
     "nm", ".2f")
show("thickness at which the rim is felt at the apex", R_limit, "nm", ".2f")

# Initial apex speeds on the sharp groove, dx = 0.5 nm
x0 = make_grid(0.5)
m0 = len(x0) // 2
for name, rule in (("central", central), ("Godunov", godunov_growth),
                   ("sum form", sum_form)):
    show(f"initial apex speed / F, {name}",
         speed(sharp(x0), 0.5, rule, 1)[m0], "", ".4f")

# Central differences, exact mirror symmetry: the same lag on every grid
for dx in (1.0, 0.5, 0.25):
    x, h, hist = evolve(sharp, dx, R_end, central)
    m = len(x) // 2
    assert np.max(np.abs(hist[:, 1] - hist[:, 0])) < 1e-9
    lag = exact_apex - h[m]
    assert abs(lag - (stretch - 1) * R_end) < 1e-5
    error = h - sharp(x) - stretch * R_end
    print(f"central, dx={dx} nm: apex {h[m]:.3f} nm, lag {lag:.3f} nm")
    print(f"  errors of neighbours 1, 2, 3: {error[m+1]:.3g}, "
          f"{error[m+2]:.3g}, {error[m+3]:.3g} nm")

# Early sign pattern next to the apex
for R in (0.2, 1.0):
    x, h, hist = evolve(sharp, 0.5, R, central)
    e = (h - sharp(x) - stretch * R)[len(x) // 2:]
    if R == 0.2:
        assert e[0] < 0 and e[1] > 0 and e[2] < 0
    print(f"central, dx=0.5 nm, R={R} nm: errors of nodes 0, 1, 2: "
          f"{e[0]:.4f}, {e[1]:.4f}, {e[2]:.4f} nm")

# Upwind schemes
x, h, hist = evolve(sharp, 0.5, R_end, godunov_growth)
assert np.max(np.abs(h - sharp(x) - stretch * R_end)) < 1e-8
show("Godunov apex, dx=0.5 nm", h[len(x) // 2], "nm", ".3f")
for dx in (0.5, 0.25):
    x, h, hist = evolve(sharp, dx, R_end, sum_form)
    lead = h[len(x) // 2] - exact_apex
    assert abs(lead - dx * s * (1 - 1 / np.sqrt(2))) < 1e-5
    show(f"sum-form apex lead, dx={dx} nm", lead, "nm", ".4f")

# Apex midway between nodes: slope not zero, lag shrinks with the grid
xb = make_grid(0.5, True)
v_between = speed(sharp(xb), 0.5, central, 1)[len(xb) // 2]
assert abs(v_between - np.sqrt(1 + s**2 / 4)) < 1e-10
show("central, apex between nodes: initial speed / F", v_between, "", ".4f")
mean_lag = []
for dx in (0.5, 0.25):
    x, h, hist = evolve(sharp, dx, R_end, central, between=True)
    lags = s * dx / 2 + stretch * hist[:, 0] - hist[:, 1]
    mean_lag.append(lags[hist[:, 0] > R_end / 2].mean())
    assert lags.max() < 1.5 * s * dx
    show(f"  mean lag over second half, dx={dx} nm", mean_lag[-1],
         "nm", ".4f")
assert 0 < mean_lag[1] < 0.7 * mean_lag[0]

# Etching the same groove: zero slope is right at the apex
etch_apex = envelope(sharp, 0.0, R_end, -1)
assert abs(etch_apex + R_end) < 1e-6
show("etching: exact apex shift", etch_apex, "nm", ".3f")
upwind_error = []
for dx in (0.5, 0.25):
    for name, rule in (("central", central), ("Godunov", godunov_etch)):
        x, h, hist = evolve(sharp, dx, R_end, rule, sign=-1)
        m = len(x) // 2
        assert abs(h[m] - etch_apex) < 1e-6
        near = np.abs(x) < 30
        ref = np.array([envelope(sharp, xi, R_end, -1) for xi in x[near]])
        worst = np.max(np.abs(h[near] - ref))
        if name == "Godunov":
            upwind_error.append(worst)
        print(f"etching, {name}, dx={dx} nm: apex {h[m]:.3f} nm, "
              f"worst profile error {worst:.3g} nm")
assert upwind_error[1] < 0.75 * upwind_error[0]

# Rounded tip
bottom = float(rounded(np.array(0.0)))
rise_early = envelope(rounded, 0.0, tip_radius / 2) - bottom
rise_late = envelope(rounded, 0.0, R_end) - bottom
assert abs(rise_early - tip_radius / 2) < 1e-6
assert abs(rise_late - stretch * R_end + (stretch - 1) * tip_radius) < 1e-5
x, h, hist = evolve(rounded, 0.25, R_end, central)
rise_central = h[len(x) // 2] - bottom
assert abs(rise_central - R_end) < 1e-9
x, h, hist = evolve(rounded, 0.25, R_end, godunov_growth)
rise_godunov = h[len(x) // 2] - bottom
assert abs(rise_godunov - rise_late) < 0.1
show("tip radius (rough)", tip_radius, "nm")
print(f"rounded tip, rise: exact {rise_late:.3f}, Godunov {rise_godunov:.3f},"
      f" central {rise_central:.3f} nm")

# Sizes of neglected effects (rough inputs)
delay_cycles = 10
precursor_diameter = 0.6                 # nm
show("apex loss for a 10-cycle nucleation delay",
     delay_cycles * growth_per_cycle * stretch, "nm", ".2f")
show("corner gap under a 0.6 nm molecule",
     precursor_diameter / 2 * (stretch - 1), "nm", ".2f")
show("apex step per cycle", growth_per_cycle * stretch, "nm", ".3f")
T = 473.0
torr = const.torr
kT = const.k * T
mean_free_path = kT / (np.sqrt(2) * np.pi * (0.4e-9)**2 * 1.0 * torr)
assert mean_free_path > 10 * 2 * half_opening * 1e-9
show("mean free path at 473 K, 1 Torr, diameter 0.4 nm",
     mean_free_path * 1e6, "um", ".1f")
half_angle = np.arctan(1 / s)
view = quad(np.cos, np.pi / 2 - 2 * half_angle, np.pi / 2)[0] / 2
assert abs(view - 1 / (1 + s**2)) < 1e-10
mass = 72.09 * const.atomic_mass         # trimethylaluminium
flux = 0.1 * torr / np.sqrt(2 * np.pi * mass * kT)
oxide_mass = 101.96 * const.atomic_mass  # Al2O3, two Al per formula
sites = 2 * 3000.0 * growth_per_cycle * 1e-9 / oxide_mass
pulse, sticking = 0.1, 5e-3
unreacted = np.exp(-sticking * view * flux * pulse / sites)
assert unreacted < 0.01
show("view factor of the sky from the apex wall", view, "", ".4f")
show("Al atoms added per cycle", sites * 1e-18, "per nm2", ".2f")
show("precursor flux at 0.1 Torr", flux * 1e-18, "per nm2 per s", ".3g")
print(f"unreacted fraction at apex, direct flux only (upper bound), pulse {pulse} s, "
      f"sticking {sticking}: {unreacted:.2g}")
print("tests ok")
```

Output:

```
wall slope s: 1.41421
wall angle: 54.74 deg
sqrt(1+s^2): 1.73205
growth per cycle: 0.1 nm
cycles: 200
film thickness R: 20.00 nm
groove opening: 200 nm
groove depth: 141.42 nm
apex rise, entropy solution: 34.641 nm
distance of the wall points that set it: 16.33 nm
thickness at which the rim is felt at the apex: 122.47 nm
initial apex speed / F, central: 1.0000
initial apex speed / F, Godunov: 1.7321
initial apex speed / F, sum form: 2.2361
central, dx=1.0 nm: apex 20.000 nm, lag 14.641 nm
  errors of neighbours 1, 2, 3: 17, -12.5, 13.9 nm
central, dx=0.5 nm: apex 20.000 nm, lag 14.641 nm
  errors of neighbours 1, 2, 3: 129, 71.4, 64.9 nm
central, dx=0.25 nm: apex 20.000 nm, lag 14.641 nm
  errors of neighbours 1, 2, 3: 8.53e+07, 6.03e+07, 4.27e+07 nm
central, dx=0.5 nm, R=0.2 nm: errors of nodes 0, 1, 2: -0.1464, 0.0121, -0.0007 nm
central, dx=0.5 nm, R=1.0 nm: errors of nodes 0, 1, 2: -0.7321, 0.2949, -0.0770 nm
Godunov apex, dx=0.5 nm: 34.641 nm
sum-form apex lead, dx=0.5 nm: 0.2071 nm
sum-form apex lead, dx=0.25 nm: 0.1036 nm
central, apex between nodes: initial speed / F: 1.2247
  mean lag over second half, dx=0.5 nm: 0.3488 nm
  mean lag over second half, dx=0.25 nm: 0.1746 nm
etching: exact apex shift: -20.000 nm
etching, central, dx=0.5 nm: apex -20.000 nm, worst profile error 0.202 nm
etching, Godunov, dx=0.5 nm: apex -20.000 nm, worst profile error 0.812 nm
etching, central, dx=0.25 nm: apex -20.000 nm, worst profile error 0.104 nm
etching, Godunov, dx=0.25 nm: apex -20.000 nm, worst profile error 0.518 nm
tip radius (rough): 2 nm
rounded tip, rise: exact 33.177, Godunov 33.177, central 20.000 nm
apex loss for a 10-cycle nucleation delay: 1.73 nm
corner gap under a 0.6 nm molecule: 0.22 nm
apex step per cycle: 0.173 nm
mean free path at 473 K, 1 Torr, diameter 0.4 nm: 68.9 um
view factor of the sky from the apex wall: 0.3333
Al atoms added per cycle: 3.54 per nm2
precursor flux at 0.1 Torr: 1.9e+05 per nm2 per s
unreacted fraction at apex, direct flux only (upper bound), pulse 0.1 s, sticking 0.005: 0.00013
tests ok
```
